# A 90 degree phase difference from one total internal reflection: a numerical check

```python
"""
Result under test: one total internal reflection at a bare boundary can give
a 90 degree p-s phase difference only if N = n_dense/n_rare >= 1 + sqrt(2).
At equality the angle of incidence is arccos(sqrt(2) - 1)/2.
Above equality two angles work:
    1/sin(angle)^2 = [N^2 + 1 +- sqrt(N^4 - 6 N^2 + 1)]/2.
Time factor exp(-i omega t); r_p is a ratio of tangential magnetic amplitudes;
delta = arg(r_s/r_p). Angles are in degrees and lengths in nm.
The reflection amplitudes are obtained by solving the boundary equations.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar

WAVELENGTH = 1550.0


def amplitudes(n_in, angle, n_out=1.0, n_film=None, thickness=0.0):
    """Solve continuity of tangential E and H for one film between two media."""
    if n_film is None:
        n_film = n_out
    kx = n_in * np.sin(np.radians(angle))
    indices = (n_in, n_film, n_out)
    kz = [np.sqrt(complex(n * n - kx * kx)) for n in indices]
    e = np.exp(2j * np.pi * kz[1] * thickness / WAVELENGTH)
    result = []
    for pol in ("s", "p"):
        q = [k if pol == "s" else k / n**2 for k, n in zip(kz, indices)]
        # unknowns: reflected, forward in film, backward in film, transmitted
        matrix = np.array([[1, -1, -e, 0],
                           [-q[0], -q[1], q[1] * e, 0],
                           [0, e, 1, -1],
                           [0, q[1] * e, -q[1], -q[2]]], dtype=complex)
        source = np.array([-1, -q[0], 0, 0], dtype=complex)
        result.append(np.linalg.solve(matrix, source)[0])
    return result


def delta(*args, **kwargs):
    r_s, r_p = amplitudes(*args, **kwargs)
    return np.degrees(np.angle(r_s / r_p))


def critical(N):
    return np.degrees(np.arcsin(1 / N))


def numerical_peak(N):
    found = minimize_scalar(lambda a: -delta(N, a), method="bounded",
                            bounds=(critical(N) + 1e-7, 90 - 1e-7),
                            options={"xatol": 1e-9})
    return found.x, -found.fun


def peak_formula(N):
    angle = np.degrees(np.arcsin(np.sqrt(2 / (N**2 + 1))))
    return angle, 2 * np.degrees(np.arctan((N**2 - 1) / (2 * N)))


def quadrature_formula(N):
    root = np.sqrt(N**4 - 6 * N**2 + 1)
    u = np.array([N**2 + 1 + root, N**2 + 1 - root]) / 2
    return np.degrees(np.arcsin(1 / np.sqrt(u)))


def numerical_crossings(N):
    grid = np.linspace(critical(N) + 1e-6, 90 - 1e-6, 1800)
    values = np.array([delta(N, a) - 90 for a in grid])
    places = np.where(values[:-1] * values[1:] < 0)[0]
    return np.array([brentq(lambda a: delta(N, a) - 90, grid[i], grid[i + 1])
                     for i in places])


# Fresnel phases and their difference, against the solved boundary equations
for N in (1.5, 2.3, 3.2, 4.0):
    for fraction in (0.03, 0.2, 0.5, 0.9):
        angle = critical(N) + fraction * (90 - critical(N))
        r_s, r_p = amplitudes(N, angle)
        s, c = np.sin(np.radians(angle)), np.cos(np.radians(angle))
        K = np.sqrt(s**2 - 1 / N**2)
        assert abs(abs(r_s) - 1) < 1e-10 and abs(abs(r_p) - 1) < 1e-10
        assert abs(np.angle(r_s) + 2 * np.arctan(K / c)) < 1e-9
        assert abs(np.angle(r_p) + 2 * np.arctan(N**2 * K / c)) < 1e-9
        assert abs(np.tan(np.radians(delta(N, angle)) / 2) - c * K / s**2) < 1e-9
    # square-root growth at the critical angle leaves a small finite value
    assert abs(delta(N, critical(N) + 1e-6)) < 0.5
    assert abs(delta(N, 90 - 1e-6)) < 1e-3
    found, expected = numerical_peak(N), peak_formula(N)
    # a flat maximum fixes its position less sharply than its height
    assert abs(found[0] - expected[0]) < 1e-4
    assert abs(found[1] - expected[1]) < 1e-8

# Threshold and its angle by search
threshold = brentq(lambda N: numerical_peak(N)[1] - 90, 1.5, 4.0, xtol=1e-12)
threshold_angle = numerical_peak(threshold)[0]
assert abs(threshold - (1 + np.sqrt(2))) < 1e-8
assert abs(threshold_angle - np.degrees(np.arccos(np.sqrt(2) - 1)) / 2) < 1e-4

# Number and position of the quadrature angles
for N in (1.5, 2.3, 2.4):
    assert len(numerical_crossings(N)) == 0
for N in (2.5, 3.2, 4.0):
    crossings = numerical_crossings(N)
    assert len(crossings) == 2
    assert np.allclose(crossings, quadrature_formula(N), atol=1e-7, rtol=0)

# Worked example: InP prism in air, rough index and gap
n_inp, gap_ev = 3.2, 1.3
photon_ev = constants.h * constants.c / (WAVELENGTH * 1e-9 * constants.e)
assert photon_ev < gap_ev
low, high = quadrature_formula(n_inp)
peak_angle, peak_delta = peak_formula(n_inp)
r_s, r_p = amplitudes(n_inp, high)
circularity = abs(2 * np.imag(r_p * np.conj(r_s))) / (abs(r_p)**2 + abs(r_s)**2)
assert abs(circularity - 1) < 1e-10

# Film solver: a layer made of either neighbouring medium must change nothing
assert abs(delta(n_inp, high, n_film=1.0, thickness=300) - 90) < 1e-8
assert abs(delta(n_inp, high, n_film=n_inp, thickness=300) - 90) < 1e-8

# Neglected effects, from stated assumed inputs
index_error, angle_error = 0.05, 0.1
index_shift = [max(abs(delta(n_inp + d, a) - 90)
                   for d in (-index_error, index_error)) for a in (low, high)]
angle_shift = [max(abs(delta(n_inp, a + d) - 90)
                   for d in (-angle_error, angle_error)) for a in (low, high)]
assert index_shift[1] < index_shift[0] and angle_shift[1] < angle_shift[0]
warming, index_per_kelvin = 50.0, 2e-4
warm_shift = delta(n_inp + warming * index_per_kelvin, high) - 90
oxide_nm, oxide_index = 2.0, 1.6
oxide_shift = delta(n_inp, high, n_film=oxide_index, thickness=oxide_nm) - 90
gap_nm, body_index = 500.0, 1.5
body_shift = delta(n_inp, high, n_out=body_index, n_film=1.0,
                   thickness=gap_nm) - 90
depth = WAVELENGTH / (2 * np.pi * np.sqrt(
    (n_inp * np.sin(np.radians(high)))**2 - 1))
path_mm, birefringence, absorption_cm = 5.0, 1e-6, 1.0
stress_shift = 360 * birefringence * path_mm * 1e6 / WAVELENGTH
bulk_transmission = np.exp(-absorption_cm * path_mm / 10)


def echo_error(reflectance):
    """Largest phase error from explicitly summed echoes in a lossless prism."""
    phase = np.linspace(0, 2 * np.pi, 3601)
    sums = []
    for r in (r_s, r_p):
        step = reflectance * r**2 * np.exp(1j * phase)
        sums.append(r * sum(step**m for m in range(40)))
    return np.max(np.abs(np.degrees(np.angle(sums[0] / sums[1] / 1j))))


bare_reflectance = ((n_inp - 1) / (n_inp + 1))**2
coated_reflectance = 0.0025
bare_echo, coated_echo = echo_error(bare_reflectance), echo_error(coated_reflectance)
for R, error in ((bare_reflectance, bare_echo), (coated_reflectance, coated_echo)):
    assert abs(error - 2 * np.degrees(np.arctan(R))) < 1e-3

# Model glass: fails when bare, but a suitable film can produce quadrature
glass, glass_angle, film_index = 1.5, 60.0, 2.3
glass_peak_angle, glass_peak = peak_formula(glass)
assert 45 < glass_peak < 90


def coated_glass(d):
    return delta(glass, glass_angle, n_film=film_index, thickness=d) - 90


thicknesses = np.linspace(0, 250, 251)
values = np.array([coated_glass(d) for d in thicknesses])
places = np.where((values[:-1] < 0) & (values[1:] >= 0))[0]
assert len(places) > 0
i = places[0]
film_nm = brentq(coated_glass, thicknesses[i], thicknesses[i + 1])
assert abs(coated_glass(film_nm)) < 1e-7

print(f"Threshold index ratio, by search: {threshold:.6f}")
print(f"Threshold angle, by search: {threshold_angle:.3f} deg")
print(f"Critical angle at threshold: {critical(threshold):.3f} deg")
print(f"InP index, rough input: {n_inp:.1f}")
print(f"Wavelength: {WAVELENGTH:.0f} nm")
print(f"Photon energy: {photon_ev:.3f} eV; rough InP gap: {gap_ev:.1f} eV")
print(f"InP critical angle: {critical(n_inp):.2f} deg")
print(f"InP peak phase difference: {peak_delta:.2f} deg at {peak_angle:.2f} deg")
print(f"InP values of 1/sin^2: {1/np.sin(np.radians(low))**2:.4f}, "
      f"{1/np.sin(np.radians(high))**2:.4f}")
print(f"InP quadrature angles: {low:.2f} deg and {high:.2f} deg")
print(f"At larger angle, arg r_s: {np.degrees(np.angle(r_s)):.2f} deg")
print(f"At larger angle, arg r_p: {np.degrees(np.angle(r_p)):.2f} deg")
print(f"Circularity |S3|/S0 for equal p and s input: {circularity:.6f}")
for angle in (20, 30, 50, 70):
    print(f"InP delta at {angle} deg incidence: {delta(n_inp, angle):.2f} deg")
print(f"Assumed index error: {index_error:.2f}")
print(f"Its largest phase error, smaller angle: {index_shift[0]:.2f} deg")
print(f"Its largest phase error, larger angle: {index_shift[1]:.2f} deg")
print(f"Assumed incidence error: {angle_error:.1f} deg")
print(f"Its largest phase error, smaller angle: {angle_shift[0]:.2f} deg")
print(f"Its largest phase error, larger angle: {angle_shift[1]:.2f} deg")
print("All remaining InP effects are for the larger angle")
print(f"Assumed warming: {warming:.0f} K; dn/dT: {index_per_kelvin:.0e} per K")
print(f"Phase shift from warming: {warm_shift:+.3f} deg")
print(f"Assumed oxide: {oxide_nm:.0f} nm, index {oxide_index:.1f}")
print(f"Phase shift from oxide: {oxide_shift:+.3f} deg")
print(f"Amplitude decay length in air: {depth:.1f} nm")
print(f"Assumed nearby solid: index {body_index:.1f}, gap {gap_nm:.0f} nm")
print(f"Phase shift from nearby solid: {body_shift:+.4f} deg")
print(f"Assumed prism path: {path_mm:.0f} mm")
print(f"Assumed stress birefringence: {birefringence:.0e}")
print(f"Largest phase error from stress: {stress_shift:.2f} deg")
print(f"Assumed bulk absorption: {absorption_cm:.0f} per cm")
print(f"Bulk power transmission: {bulk_transmission:.3f}")
print(f"Uncoated face reflectance: {bare_reflectance:.4f}")
print(f"Largest echo phase error, uncoated: {bare_echo:.2f} deg")
print(f"Assumed coated face reflectance: {coated_reflectance:.4f}")
print(f"Largest echo phase error, coated: {coated_echo:.2f} deg")
print(f"Model glass index: {glass:.1f}")
print(f"Glass peak phase difference: {glass_peak:.2f} deg "
      f"at {glass_peak_angle:.2f} deg")
print(f"Film on glass: index {film_index:.1f}, incidence {glass_angle:.0f} deg")
print(f"Bare glass delta at that incidence: {delta(glass, glass_angle):.2f} deg")
print(f"Film thickness giving 90 deg on glass: {film_nm:.2f} nm")
print("no test failed")
```

It prints:

```
Threshold index ratio, by search: 2.414214
Threshold angle, by search: 32.765 deg
Critical angle at threshold: 24.470 deg
InP index, rough input: 3.2
Wavelength: 1550 nm
Photon energy: 0.800 eV; rough InP gap: 1.3 eV
InP critical angle: 18.21 deg
InP peak phase difference: 110.58 deg at 24.95 deg
InP values of 1/sin^2: 8.9523, 2.2877
InP quadrature angles: 19.53 deg and 41.39 deg
At larger angle, arg r_s: -75.67 deg
At larger angle, arg r_p: -165.67 deg
Circularity |S3|/S0 for equal p and s input: 1.000000
InP delta at 20 deg incidence: 96.31 deg
InP delta at 30 deg incidence: 107.03 deg
InP delta at 50 deg incidence: 74.91 deg
InP delta at 70 deg incidence: 37.89 deg
Assumed index error: 0.05
Its largest phase error, smaller angle: 7.19 deg
Its largest phase error, larger angle: 0.26 deg
Assumed incidence error: 0.1 deg
Its largest phase error, smaller angle: 1.73 deg
Its largest phase error, larger angle: 0.17 deg
All remaining InP effects are for the larger angle
Assumed warming: 50 K; dn/dT: 2e-04 per K
Phase shift from warming: +0.051 deg
Assumed oxide: 2 nm, index 1.6
Phase shift from oxide: -0.129 deg
Amplitude decay length in air: 132.3 nm
Assumed nearby solid: index 1.5, gap 500 nm
Phase shift from nearby solid: -0.0006 deg
Assumed prism path: 5 mm
Assumed stress birefringence: 1e-06
Largest phase error from stress: 1.16 deg
Assumed bulk absorption: 1 per cm
Bulk power transmission: 0.607
Uncoated face reflectance: 0.2744
Largest echo phase error, uncoated: 30.69 deg
Assumed coated face reflectance: 0.0025
Largest echo phase error, coated: 0.29 deg
Model glass index: 1.5
Glass peak phase difference: 45.24 deg at 51.67 deg
Film on glass: index 2.3, incidence 60 deg
Bare glass delta at that incidence: 40.46 deg
Film thickness giving 90 deg on glass: 53.37 nm
no test failed
```
